# Finding a Two-Dimensional Depletion Front by Projected Relaxation

## The error made by clipping

A uniformly doped n-type layer of thickness \(L\) carries a blocking contact at \(y=0\) and remains neutral at \(y=L\). Let \(u\) be the potential of the neutral bulk minus the local potential, so that \(u=V\) at the contact and \(u=0\) in neutral material. If every donor is taken as uncompensated, Poisson's equation is \(u''=f\), with \(f=qN/\varepsilon\). Here \(q\) is the elementary charge, \(N\) the donor density and \(\varepsilon\) the permittivity. The solution with \(u(0)=V\), \(u(L)=0\) is

\[
u_L(y)=V\Bigl(1-\frac yL\Bigr)-\frac f2\,y(L-y)=\Bigl(1-\frac yL\Bigr)\Bigl(V-\frac{fLy}{2}\Bigr).
\]

For a thick layer it becomes negative. Replacing the negative part by zero puts the depletion front at the root of the second factor, \(y=2V/(fL)\).

The true front has zero potential and zero field, so \(u=f(W-y)^2/2\) and \(W=\sqrt{2V/f}\). The clipped front is therefore at \(W^2/L\), which depends on where the computational domain was cut off. With the parameters used below, \(W=9.40\) µm and \(L=12\) µm, clipping gives 7.37 µm. The constraint \(u\ge0\) must act during the solution, not after it. If \(L\le W\) the layer is fully depleted, \(u_L\ge0\) throughout, and the linear solution is correct.

## The complementarity problem

Assume static conditions, uniform ionized donors, no holes in the layer and no breakdown. With electron density \(n\), Poisson's equation for the potential \(\phi\) is \(-\varepsilon\Delta\phi=q(N-n)\). Since \(u\) is a constant minus \(\phi\),

\[
\Delta u=f-r,\qquad r=\frac{qn}{\varepsilon}=f\,\frac nN .
\]

Abrupt depletion means \(n=0\) where \(u>0\) and \(n=N\) where \(u=0\). Hence

\[
u\ge0,\qquad r=f-\Delta u\ge0,\qquad ur=0. \tag{1}
\]

Conversely, (1) contains the front conditions. Where \(u>0\), \(r=0\) and \(\Delta u=f\). In the interior of the set \(u=0\), \(\Delta u=0\) and \(r=f\), which is neutrality. Across a smooth front, going outward, the slope changes from some value \(s\) to zero, and \(u\ge0\) requires \(s\le0\). If \(s<0\), the upward jump \(-s\) would give \(\Delta u\) a positive sheet term and \(r\) a negative one, contradicting \(r\ge0\). So \(s=0\): the field vanishes at the front without being prescribed there.

**Boundary conditions.** The contact has \(u=V\), the total band bending, and the deep boundary has \(u=0\). Symmetry planes and bare surfaces have zero normal derivative; this neglects surface charge and the field outside the semiconductor. A field plate joined to the contact lies on oxide of thickness \(t\) and permittivity \(\varepsilon_{ox}\). Treating the oxide as a local capacitor, without charge or flat-band offset, continuity of displacement gives

\[
-\frac{\partial u}{\partial y}\Big|_{y=0}=\beta(V-u),\qquad \beta=\frac{\varepsilon_{ox}}{\varepsilon t}. \tag{2}
\]

Oxide fringing is omitted. The model also needs the contact to drain any holes reaching the surface, so that no inversion layer screens the plate.

## Discretization and uniqueness

Take a square grid of spacing \(h\) and integrate \(\Delta u=f-r\) over the cell of node \(i\), of area \(a_i\). The flux from node \(j\) is \(g_{ij}(u_j-u_i)\), where \(g_{ij}\) is face length divided by node distance: 1 inside, \(1/2\) along a boundary. A surface cell of width \(\ell_i\) under the plate also receives \(p_i(V-u_i)\), with \(p_i=\beta\ell_i\). Writing \(F_i=fa_i\) and \(r_i\) for the cell integral of \(r\),

\[
r_i=\sum_j g_{ij}(u_i-u_j)+p_i(u_i-V)+F_i=(Au-b+F)_i .
\]

The vector \(b\) collects the known neighbours and the plate, so \(b_i\ge0\). The discrete problem is

\[
u_i\ge0,\qquad r_i\ge0,\qquad u_ir_i=0. \tag{3}
\]

The matrix \(A\) is symmetric, with non-positive off-diagonal entries. For any vector \(v\),

\[
v^TAv=\sum_{\text{free pairs}}g_{ij}(v_i-v_j)^2+\sum_{\text{free–known}}g_{ij}v_i^2+\sum_i p_iv_i^2 .
\]

This is positive for \(v\ne0\), because every node is connected to a fixed one. Thus \(A\) is positive definite and

\[
J(u)=\tfrac12u^TAu-(b-F)^Tu
\]

has a minimum on \(u\ge0\). Its gradient is \(r\). At the minimum \(r_i=0\) if \(u_i>0\), and \(r_i\ge0\) if \(u_i=0\), which is (3). If \(u\) satisfies (3) and \(v\ge0\) is another vector, then \(r^Tu=0\) gives

\[
J(v)-J(u)=r^Tv+\tfrac12(v-u)^TA(v-u)>0 .
\]

The solution is therefore unique.

The electron density is bounded as well. Where \(u_i=0\), \(r_i=F_i-b_i-\sum_{j\,\text{free}}g_{ij}u_j\le F_i\); where \(u_i>0\), \(r_i=0\). Hence \(0\le n\le N\) at every free node, although only the lower bound was imposed.

## Projected relaxation

Visit the nodes in turn and set

\[
u_i\leftarrow\max\Bigl(0,\;u_i-\omega\frac{r_i}{A_{ii}}\Bigr),\qquad 0<\omega<2. \tag{4}
\]

Let \(s=-\omega r_i/A_{ii}\) be the proposed change and \(\delta=\max(s,-u_i)\) the accepted one. Since \(u_i\ge0\), \(\delta\) lies between 0 and \(s\), so \(s\delta\ge\delta^2\). The energy changes by

\[
\Delta J=r_i\delta+\tfrac12A_{ii}\delta^2=-\frac{A_{ii}}\omega s\delta+\tfrac12A_{ii}\delta^2\le-A_{ii}\delta^2\Bigl(\frac1\omega-\frac12\Bigr). \tag{5}
\]

\(J\) is bounded below and grows at large \(|u|\), so the iterates stay bounded and the changes tend to zero. Any limit point is then unchanged by every update: \(\max(-u_i,-\omega r_i/A_{ii})=0\). Both entries are non-positive and one is zero, which is (3). As the solution is unique, the whole sequence converges to it from any start with \(u\ge0\).

Colour the nodes like a chessboard. Nodes of one colour are not coupled to each other, so they can be updated together with the same result as one after another.

**Choice of \(\omega\).** Once the set of depleted nodes has settled, the error there follows unconstrained relaxation. Let \(B\) be the neighbour-averaging matrix and \(\lambda\) the error factor per sweep. For the red and black parts of an error mode,

\[
(\lambda+\omega-1)e_r=\omega B_{rb}e_b,\qquad(\lambda+\omega-1)e_b=\omega\lambda B_{br}e_r .
\]

Eliminating \(e_b\) gives \((\lambda+\omega-1)^2=\omega^2\mu^2\lambda\), where \(\mu\) is an eigenvalue of \(B\). With \(z=\sqrt\lambda\) and \(\mu>0\),

\[
z^2-\omega\mu z+\omega-1=0 .
\]

For complex roots \(|\lambda|=\omega-1\), which grows with \(\omega\). For real roots the larger one obeys \((2z-\omega\mu)\,dz/d\omega=\mu z-1<0\), so it falls as \(\omega\) grows. The optimum is the double root, \(\omega^2\mu^2=4(\omega-1)\), or \(\omega=2/(1+\sqrt{1-\mu^2})\), evaluated for the largest \(\mu\).

In a long depleted strip of width \(W\) the slowest mode is \(\sin(\pi y/W)\). Averaging over four neighbours gives \(\mu=[1+\cos(\pi h/W)]/2\simeq1-(\pi h/W)^2/4\), so \(1-\mu^2\simeq(\pi h/W)^2/2\) and

\[
\omega\simeq\frac{2}{1+\pi h/(\sqrt2\,W)} . \tag{6}
\]

This is an estimate for a real device, whose depleted region is not a strip. The sweep count grows as \(1/h\) and the node count as \(1/h^2\), so the work grows as \(h^{-3}\).

## Locating the front, and the grid error

At a smooth front \(u\) and its gradient vanish, so \(u\simeq fd^2/2\) at small normal distance \(d\). Along a straight grid line crossing the front, \(\sqrt u\) is thus linear to leading order near the crossing. Extrapolating it to zero from two nodes a few cells inside locates the front between grid nodes, provided the line is not nearly tangent to the front.

In the planar case the grid error can be derived. The difference equation is satisfied by a quadratic, so the discrete solution is \(u_{y_*}(y)\), the clipping formula with \(L\) replaced by the first neutral node \(y_*\). At the preceding node

\[
u_{y_*}(y_*-h)=\frac h{y_*}\Bigl[V-\frac f2y_*(y_*-h)\Bigr].
\]

This must be non-negative, and \(r\ge0\) at \(y_*\) requires it not to exceed \(fh^2\). With \(V=fW^2/2\) the two conditions read

\[
y_*(y_*-h)\le W^2\le y_*(y_*+h)\quad\Rightarrow\quad|W-y_*|\le\frac{hy_*}{W+y_*}\simeq\frac h2 .
\]

Subtracting the exact parabola gives

\[
u_{y_*}(y)-\frac f2(W-y)^2=-\frac{f\,y\,(y_*-W)^2}{2y_*} .
\]

The magnitude is at most about \(fh^2/8\) for \(h\ll W\): the potential is second-order accurate although the front falls between nodes.

A curved front tests more. For a cylindrical junction, \((ru')'/r=f\) with \(u'(R)=0\) gives \(ru'=f(r^2-R^2)/2\), where \(r\) is now the radius. A second integration with \(u(R)=0\) gives

\[
u=\frac f4(r^2-R^2)-\frac{fR^2}2\ln\frac rR .
\]

For junction radius 2 µm and 200 V this puts the front at \(R=5.888\) µm; relaxation on a square grid with \(h=0.125\) µm gives 5.878 µm. The nodes inside the junction are held at the values of this formula continued inward, which avoids a staircase error at the junction. The largest potential error falls from 0.119 V at \(h=0.25\) µm to 0.029 V at 0.125 µm, a factor of about four. This largest error lies near the junction, at \(r\approx2.8\) µm, where the ordinary difference error of the logarithm acts; about the front it shows only that the error there is no larger. Most of the 0.010 µm difference in the front position comes from the extrapolation. With \(d=R-r\), \(u=\tfrac12fd^2[1+d/(3R)+\dots]\), so \(\sqrt u\propto d+d^2/(6R)\). A line through points at \(d_1,d_2\) reaches zero too early by about \(d_1d_2/(6R)\). For the two nodes used, at 0.51 and 0.64 µm from the front, this is 0.009 µm, with the observed sign.

## Error of the abrupt approximation

At finite temperature, non-degenerate electrons in equilibrium with the bulk have \(n=Ne^{-u/V_T}\), where \(V_T=k_BT/q\). The discrete thermal solution \(u_T\) obeys \((Au_T-b+F)_i=F_ie^{-u_{T,i}/V_T}\). Comparison uses one fact: at a node where a vector \(v\) has its positive maximum, \((Av)_i\ge0\).

First, \(u_T\ge0\). At a negative minimum the right side would exceed \(F_i\), requiring \((Au_T)_i>b_i\ge0\), whereas the fact applied to \(-u_T\) gives \((Au_T)_i\le0\).

Next, suppose \(u-u_T\) has a positive maximum at \(i\). Then \(u_i>0\), \(r_i=0\), and \((A(u-u_T))_i=-F_ie^{-u_{T,i}/V_T}<0\), a contradiction. So \(u_T\ge u\).

For the upper bound let \(L\) be the domain depth and \(Q=(L^2-y^2)/2\). Differences of a quadratic are exact, including the surface half-cell, so \((AQ)_i\ge a_i\). For \(c>0\) define

\[
z=u_T-u-cV_T-fe^{-c}Q .
\]

At a positive maximum of \(z\), \(u_{T,i}>cV_T\), hence \((A(u_T-u))_i<F_ie^{-c}\). The constant contributes \(-cV_T(A\mathbf 1)_i\le0\) and the last term at most \(-F_ie^{-c}\), so \((Az)_i<0\), a contradiction. Thus \(u_T-u\le cV_T+fe^{-c}L^2/2\). This is smallest at \(e^{-c}=2V_T/(fL^2)\), and for \(fL^2>2V_T\)

\[
0\le u_T-u\le V_T\Bigl[1+\ln\frac{fL^2}{2V_T}\Bigr]. \tag{7}
\]

## A bare edge and a field plate

Take relative permittivity 10, \(N=10^{16}\) cm\(^{-3}\) and \(V=800\) V. Then \(f=18.1\) V/µm², \(W=\sqrt{1600/18.1}=9.40\) µm, and the planar peak field is \(2V/W=1.70\) MV/cm. Such a field is possible only in a wide-gap semiconductor such as SiC or GaN; silicon at this doping breaks down near 0.4 MV/cm. The domain is 36 µm wide and 12 µm deep. The contact covers \(0\le x\le12\) µm, with a symmetry plane at \(x=0\). The plate, when present, extends 8 µm further over 1 µm of oxide of relative permittivity 4.

**Iteration.** At \(h=0.25\) µm, (6) gives \(\omega=2/1.059=1.888\). Starting from \(u=0\) and stopping when no node changes by more than \(10^{-8}\) V in a sweep, the bare edge needs 208 sweeps. It needs 4575 at \(\omega=1\), 1604 at 1.5 and 1087 at 1.98. For \(\omega\) at or above the optimum of the depleted set, as here, the error factor is \(\omega-1=0.888\), which gives the estimate \(\ln(800/10^{-8})/0.119\simeq210\). This ignores the settling of the depleted set and the prefactor of the decay, so agreement to within a few sweeps is fortuitous. Halving \(h\) raises the count to 406, close to the expected doubling. On the coarser grid both devices were tested against a direct solver that revises the set of depleted nodes; the potentials agree within \(10^{-4}\) V.

**Temperature.** At 300 K the bound (7) is 0.31 V, and the largest shift for the bare edge on the coarser grid is 0.058 V, negligible beside 800 V. The Debye length, 0.038 µm, is smaller than the grid spacing, so this shift belongs to the discrete problem and does not resolve the electron tail.

**The contact edge.** In polar coordinates \((\rho,\theta)\) about the edge, with \(\theta=0\) on the bare surface and \(\theta=\pi\) on the contact, the leading finite-energy solution is

\[
V-u\simeq K\rho^{1/2}\cos(\theta/2),
\]

with \(K\) a constant. It is harmonic, vanishes on the contact and has no normal derivative on the surface. The field grows as \(\rho^{-1/2}\), so the mean field in the first surface cell should grow by \(\sqrt2=1.414\) when \(h\) is halved. It rises from 7.68 to 10.92 MV/cm, a factor of 1.421. Such a number is not a peak field; a real edge needs its actual radius. The mean over the first 2 µm depends far less on the grid: it changes by 0.9% of the finer value between the two grids.

**Effect of the plate.** On the finer grid:

| | bare | plate |
|---|---|---|
| surface front beyond contact edge (µm) | 6.0 | 11.9 |
| mean surface field, first 2 µm (MV/cm) | 3.0 | 1.3 |
| front depth at \(x=12\) µm (µm) | 7.9 | 8.5 |
| front depth at \(x=16\) µm (µm) | 5.2 | 7.5 |

The plate lowers the mean edge field by 56% and moves the surface front to 3.9 µm beyond its own end. It weakens the edge singularity without removing it: the first-cell field still rises from 4.15 to 6.04 MV/cm when \(h\) is halved. The surface front is sensitive to the neglected field outside the semiconductor: field lines that run outside the semiconductor from the surface further out to the electrode must start on donors there. This moves the front outward, most strongly beyond the plate end where the omitted oxide fringing adds to it, and leaves a thin depleted layer still further out. The surface fronts listed here are therefore lower estimates, not design margins. Below a very long plate, (2) with \(u=fW_p^2/2\) at the surface gives \(W_p^2/2+W_p/\beta=V/f\). Here \(1/\beta=2.5\) µm, so \(W_p=-2.5+\sqrt{6.25+88.4}=7.23\) µm. Relaxation with the plate over the whole surface gives the same depth. The actual plate is hardly longer than \(W_p\): along it the depth falls from 8.5 to 5.8 µm without a flat stretch, so the formula gives only the scale of the depth there.

The plate end carries its own load. The surface band bending there is 248 V, so the oxide field is \((800-248)\) V over 1 µm, or 5.5 MV/cm, and the mean semiconductor field over the next 2 µm is 1.05 MV/cm. Both values are taken at or next to the plate end, where the omitted fringing matters, so they characterize the capacitor model (2) more than a finished design.

At the symmetry plane the depths are 9.31 µm (bare) and 9.35 µm (plate), slightly below \(W\). A small harmonic disturbance of the planar solution vanishes at the contact and, to first order, at the front, because the unperturbed gradient is zero there. Its slowest form is \(\sin(\pi y/W)\cosh(\pi x/W)\), which falls from the edge to the centre by \(1/\cosh(12\pi/9.40)=0.036\). Applied to the bare edge shift of 1.55 µm this gives 0.06 µm, against 0.09 µm found. Near the edge the disturbance is neither small nor a single mode, so only the order of magnitude can be expected to agree.

## Where the formulation stops

A p-type termination layer contributes charge of the opposite sign, and its neutral part is not at \(u=0\); the single constraint \(u\ge0\) then no longer describes neutrality. A floating ring adds an unknown potential, fixed in steady state by the condition that the ring carries no net current. A front that reaches an artificial side wall requires a larger domain. Finally, (1) always returns a static solution, even at fields the material cannot sustain. The bare edge has a 2 µm mean field well above the planar peak, so whether it blocks 800 V must be decided by separate calculations of impact ionization and, for a metal contact, of tunnelling through its barrier. With the plate, the oxide field of several MV/cm must likewise be compared with what the oxide sustains over its life.

The complete values are in the numerical output.

## Computed values

```
charge term f = 18.095 V/um^2
planar depletion width W = 9.403 um
planar peak field 2V/W = 1.702 MV/cm
planar front from relaxation, h=0.125 um: 9.402 um
front from clipping the linear solution: 7.369 um
  its formula W^2/L: 7.368 um
plate-only front: relaxation 7.229 um, formula 7.230 um
plate-only surface band bending: 472.9 V
cylinder: junction radius 2.0 um, band bending 200 V
cylinder front: formula 5.888 um, relaxation 5.878 um
cylinder largest error: h=0.25 um 0.119 V, h=0.125 um 0.029 V
bare edge, h=0.25 um, omega=1.000: 4575 sweeps
bare edge, h=0.25 um, omega=1.500: 1604 sweeps
bare edge, h=0.25 um, omega=1.888: 208 sweeps
bare edge, h=0.25 um, omega=1.980: 1087 sweeps
thermal voltage 0.02585 V: largest shift 0.0582 V, bound 0.3058 V
thermal voltage 0.25852 V: largest shift 0.3122 V, bound 2.4624 V
Debye length at 300 K: 0.0378 um
bare, h=0.25 um: 208 sweeps, omega 1.888
  surface front beyond contact edge: 6.03 um
  mean surface field, first 2 um: 2.998 MV/cm
  first-cell surface field: 7.683 MV/cm
bare, h=0.125 um: 406 sweeps, omega 1.943
  surface front beyond contact edge: 6.02 um
  mean surface field, first 2 um: 3.025 MV/cm
  first-cell surface field: 10.916 MV/cm
plate, h=0.25 um: 202 sweeps, omega 1.888
  surface front beyond contact edge: 11.87 um
  mean surface field, first 2 um: 1.332 MV/cm
  first-cell surface field: 4.150 MV/cm
plate, h=0.125 um: 401 sweeps, omega 1.943
  surface front beyond contact edge: 11.89 um
  mean surface field, first 2 um: 1.340 MV/cm
  first-cell surface field: 6.039 MV/cm
bare first-cell field growth on halving h: 1.421
plate end: surface band bending 248.4 V
plate end: oxide field 5.52 MV/cm
mean surface field, 2 um beyond plate end: 1.051 MV/cm
bare front depth at x=0 um: 9.31 um
bare front depth at x=12 um: 7.85 um
bare front depth at x=16 um: 5.18 um
plate front depth at x=0 um: 9.35 um
plate front depth at x=12 um: 8.54 um
plate front depth at x=16 um: 7.47 um
plate front depth at x=20 um: 5.77 um
plate front depth at x=22 um: 4.30 um
```
